# Do adjacent charge-state ratios of an amphoteric trap decouple in steady state?: a numerical check

```python
"""Steady state of an amphoteric trap with charge states D+, D0, D-.
Result under test: with one-carrier steps only,
    f0/f+ = a1/b1   and   f-/f0 = a2/b2,
where a1: D+ -> D0, b1: D0 -> D+, a2: D0 -> D-, b2: D- -> D0 (1/s).
Each ratio is independent of the rates of the other pair.
State order in arrays: 0 = D+, 1 = D0, 2 = D-.  W[i, j] is the rate i -> j.
Energies in eV from the valence edge, densities in cm^-3, sections in cm^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, fsolve

Q, HBAR, ME = const.e, const.hbar, const.m_e
KB = const.k / Q

# Rough typical inputs for a silicon dangling bond at an oxide interface
GAP, E1, E2 = 1.12, 0.30, 0.85
MASS_C, MASS_V = 1.08, 0.81       # density-of-states masses / m_e
SPEED = 1.0e7                     # thermal speed, cm/s
N_EL, P_HO, TEMP = 2.0e15, 1.0e15, 300.0
SIGMA = {"n+": 1e-14, "n0": 1e-15, "p0": 1e-15, "p-": 1e-14}


def band_density(mass, temp):
    return 2e-6 * (mass * ME * const.k * temp
                   / (2 * np.pi * HBAR**2))**1.5


def processes(n, p, temp=TEMP, sigma=SIGMA, shift=0.0, boost=None):
    """Eight elementary rates; label = carrier and initial charge state."""
    kt = KB * temp
    nc, nv = band_density(MASS_C, temp), band_density(MASS_V, temp)
    low, high = E1 + shift, E2 + shift
    c = {key: value * SPEED for key, value in sigma.items()}
    r = {"cap_n+": c["n+"] * n, "cap_n0": c["n0"] * n,
         "cap_p0": c["p0"] * p, "cap_p-": c["p-"] * p,
         "em_n0": c["n+"] * nc / 2 * np.exp(-(GAP - low) / kt),
         "em_p+": c["p0"] * nv * 2 * np.exp(-low / kt),
         "em_n-": c["n0"] * nc * 2 * np.exp(-(GAP - high) / kt),
         "em_p0": c["p-"] * nv / 2 * np.exp(-high / kt)}
    for key, factor in (boost or {}).items():
        r[key] *= factor
    return r


def pair_rates(r):
    return (r["cap_n+"] + r["em_p+"], r["cap_p0"] + r["em_n0"],
            r["cap_n0"] + r["em_p0"], r["cap_p-"] + r["em_n-"])


def matrix(a1, b1, a2, b2, direct_up=0.0, direct_down=0.0):
    return np.array([[0, a1, direct_up], [b1, 0, a2],
                     [direct_down, b2, 0]], dtype=float)


def generator(w):
    return w.T - np.diag(w.sum(axis=1))


def stationary(w):
    g = generator(w)
    g = g / np.abs(g).max()
    g[-1] = 1.0
    rhs = np.zeros(len(g))
    rhs[-1] = 1.0
    return np.linalg.solve(g, rhs)


# Symbolic solution of the full three-state balance, direct link included
a, b, c2, d2, up, down = sp.symbols("a b c2 d2 up down", positive=True)
x, y, z = sp.symbols("x y z")
sol = sp.solve([-(a + up) * x + b * y + down * z,
                up * x + c2 * y - (d2 + down) * z,
                x + y + z - 1], [x, y, z], dict=True)[0]
ratio = sp.simplify(sol[y] / sol[x])
loop = (b * d2 * up - a * c2 * down) / (
    b * (b * d2 + b * down + c2 * down))
assert sp.simplify(ratio - a / b - loop) == 0
closed = sp.simplify(ratio.subs({up: 0, down: 0}))
assert sp.simplify(sp.diff(closed, c2)) == 0
assert sp.simplify(sp.diff(closed, d2)) == 0

# Random rates: numerical stationary state against the pair formulas
rng = np.random.default_rng(4)
for _ in range(100):
    k = 10**rng.uniform(-2, 2, 4)
    f = stationary(matrix(*k))
    assert np.allclose([f[1] / f[0], f[2] / f[1]],
                       [k[0] / k[1], k[2] / k[3]], rtol=1e-8)
# A vanishing rate empties the states behind it
assert np.allclose(stationary(matrix(0, 2, 3, 4)), [1, 0, 0])

# Emission rates: each band alone must reproduce the Gibbs distribution
KT = KB * TEMP
NC, NV = band_density(MASS_C, TEMP), band_density(MASS_V, TEMP)
for mu in (0.4, 0.7):
    gibbs = np.array([1, 2 * np.exp((mu - E1) / KT),
                      np.exp((2 * mu - E1 - E2) / KT)])
    gibbs /= gibbs.sum()
    r = processes(NC * np.exp((mu - GAP) / KT), NV * np.exp(-mu / KT))
    for carriers in ("n", "p", "np"):
        chosen = {key: val if key.split("_")[1][0] in carriers else 0.0
                  for key, val in r.items()}
        f = stationary(matrix(*pair_rates(chosen)))
        assert np.allclose(f, gibbs, rtol=1e-6, atol=0)

# Worked example and a tenfold larger section for D0 + electron -> D-
base = processes(N_EL, P_HO)
rates = pair_rates(base)
occ = stationary(matrix(*rates))
changed_sigma = dict(SIGMA, n0=10 * SIGMA["n0"])
rates10 = pair_rates(processes(N_EL, P_HO, sigma=changed_sigma))
occ10 = stationary(matrix(*rates10))
R1, R2 = occ[1] / occ[0], occ[2] / occ[1]
R1X, R2X = occ10[1] / occ10[0], occ10[2] / occ10[1]
assert np.isclose(R1, R1X, rtol=1e-10) and abs(R2X / R2 - 1) > 0.1
assert np.all(np.abs(occ10 / occ - 1) > 0.01)
a1, b1, a2, b2 = rates
assert np.isclose(occ[1], 1 / (1 + b1 / a1 + a2 / b2), rtol=1e-10)
for start in np.eye(3):
    late = expm(generator(matrix(*rates)) * 1e-6) @ start
    assert np.allclose(late, occ, rtol=1e-8)

# Steady state with recombination: electrons and holes balance per pair
el_low = base["cap_n+"] * occ[0] - base["em_n0"] * occ[1]
ho_low = base["cap_p0"] * occ[1] - base["em_p+"] * occ[0]
el_up = base["cap_n0"] * occ[1] - base["em_n-"] * occ[2]
ho_up = base["cap_p-"] * occ[2] - base["em_p0"] * occ[1]
assert np.isclose(el_low, ho_low, rtol=1e-8) and el_low > 0
assert np.isclose(el_up, ho_up, rtol=1e-8) and el_up > 0
recomb = el_low + el_up

# Counterexample 1: before the steady state, starting from D+
T_EARLY = 5e-9
early = []
for k in (rates, rates10):
    f = expm(generator(matrix(*k)) * T_EARLY)[:, 0]
    early.append(f[1] / f[0])
assert abs(early[1] / early[0] - 1) > 0.01

# Counterexample 2: trapped charge changes n; p is held by its contact
TRAP_VOLUME = 5e15
feedback = []
for sigma in (SIGMA, changed_sigma):
    def charge_error(n):
        f = stationary(matrix(*pair_rates(processes(n, P_HO, sigma=sigma))))
        return (n - N_EL - TRAP_VOLUME * (f[0] - f[2])) / N_EL
    n_self = brentq(charge_error, 1e10, N_EL + TRAP_VOLUME)
    k = pair_rates(processes(n_self, P_HO, sigma=sigma))
    f = stationary(matrix(*k))
    assert np.isclose(f[1] / f[0], k[0] / k[1], rtol=1e-8)
    feedback.append(f[1] / f[0])
assert abs(feedback[1] / feedback[0] - 1) > 0.05

# Counterexample 3: exchange D+ + D- <-> 2 D0 between traps (mean field)
EXCHANGE = 1e9
back = EXCHANGE * np.exp(-(E2 - E1) / KT) / 4
exchange_ratio = []
for k, guess in ((rates, occ), (rates10, occ10)):
    def flow(v):
        neutral = 1 - v[0] - v[1]
        swap = EXCHANGE * v[0] * v[1] - back * neutral**2
        return [(-k[0] * v[0] + k[1] * neutral - swap) / 1e8,
                (k[2] * neutral - k[3] * v[1] - swap) / 1e8]
    v = fsolve(flow, [guess[0], guess[2]], xtol=1e-12)
    assert np.max(np.abs(flow(v))) < 1e-9 and min(v) > 0
    exchange_ratio.append((1 - v.sum()) / v[0])
assert abs(exchange_ratio[1] / exchange_ratio[0] - 1) > 0.01

# Counterexample 4: two neutral configurations A, B in a loop with D-
two_conf = []
for upper in (1.0, 10.0):
    w = np.zeros((4, 4))          # order: D+, A, B, D-
    w[0, 1], w[1, 0] = 2.0, 1.0
    w[1, 2], w[2, 1] = 0.5, 1.0
    w[1, 3], w[3, 1] = upper, 0.3
    w[2, 3], w[3, 2] = 0.2, 2.0
    f = stationary(w)
    two_conf.append((f[1] + f[2]) / f[0])
assert abs(two_conf[1] / two_conf[0] - 1) > 0.01

# Direct two-carrier rates that shift the lower ratio by one percent


def lower_ratio(direct_up, direct_down):
    f = stationary(matrix(*rates, direct_up, direct_down))
    return f[1] / f[0]


need_up = brentq(lambda s: lower_ratio(s, 0) / R1 - 1.01, 1, 1e9)
need_down = brentq(lambda s: lower_ratio(0, s) / R1 - 0.99, 1, 1e9)

# Sizes of neglected effects
FIELD, EPS, LIGHT = 0.01, 11.7, 0.19     # MV/cm, relative, m/m_e
field_si = FIELD * 1e8


def tunnel_boost(depth):
    def weight(e):
        action = (4 * np.sqrt(2 * LIGHT * ME) * (e * Q)**1.5
                  / (3 * HBAR * Q * field_si))
        return np.exp(e / KT - action) / KT
    return 1 + quad(weight, 0, depth, limit=200)[0]


lowering = np.sqrt(Q * field_si / (np.pi * const.epsilon_0 * EPS))
coulomb = np.exp(lowering / KT)
boost = {"em_n-": tunnel_boost(GAP - E2), "em_p+": tunnel_boost(E1),
         "em_n0": tunnel_boost(GAP - E1) * coulomb,
         "em_p0": tunnel_boost(E2) * coulomb}


def both_ratios(**options):
    f = stationary(matrix(*pair_rates(processes(N_EL, P_HO, **options))))
    return f[1] / f[0], f[2] / f[1]


in_field = both_ratios(boost=boost)
hot = both_ratios(temp=358.0)
raised, lowered = both_ratios(shift=0.05), both_ratios(shift=-0.05)

TRAP_AREA, MOBILITY, LENGTH = 5e10, 400.0, 1000.0   # cm^-2, cm2/Vs, nm
surface_speed = TRAP_AREA * recomb / P_HO
depletion = surface_speed * LENGTH * 1e-7 / (MOBILITY * KT)
ATTEMPT, OXIDE, BARRIER, MASS_OX = 1e13, 4.0, 3.1, 0.5
kappa_ox = np.sqrt(2 * MASS_OX * ME * (BARRIER + GAP - E2) * Q) / HBAR
leak = ATTEMPT * np.exp(-2 * kappa_ox * OXIDE * 1e-9)
kappa_si = np.sqrt(2 * LIGHT * ME * (GAP - E2) * Q) / HBAR
reach = np.log(ATTEMPT / min(rates)) / (2 * kappa_si) * 1e9
close = 1 - np.exp(-np.pi * (reach * 1e-7)**2 * TRAP_AREA)
ni2 = NC * NV * np.exp(-GAP / KT)
mu_n = GAP + KT * np.log(N_EL / NC)
false_ratio = 2 * np.exp((mu_n - E1) / KT)

print(f"Gap, E1, E2: {GAP:.2f}, {E1:.2f}, {E2:.2f} eV")
print(f"Temperature, kT: {TEMP:.0f} K, {KT:.5f} eV")
print(f"DOS masses c, v: {MASS_C:.2f}, {MASS_V:.2f} m_e")
print(f"Nc, Nv: {NC:.3e}, {NV:.3e} cm^-3")
print(f"n, p: {N_EL:.1e}, {P_HO:.1e} cm^-3")
print(f"Thermal speed: {SPEED:.1e} cm/s")
for key, value in SIGMA.items():
    print(f"Cross section {key}: {value:.1e} cm^2")
for key, value in base.items():
    print(f"Rate {key}: {value:.3e} s^-1")
print(f"a1, b1: {a1:.4e}, {b1:.4e} s^-1")
print(f"a2, b2: {a2:.4e}, {b2:.4e} s^-1")
print(f"Ratios f0/f+, f-/f0: {R1:.3f}, {R2:.4f} (no unit)")
print("f+, f0, f-:", *(f"{v:.4f}" for v in occ), "(no unit)")
print(f"Tenfold n0: a2, b2: {rates10[2]:.4e}, {rates10[3]:.4e} s^-1")
print(f"Tenfold n0: ratios {R1X:.3f}, {R2X:.4f} (no unit)")
print("Tenfold n0: f+, f0, f-:", *(f"{v:.4f}" for v in occ10))
print(f"Recombination low, up: {el_low:.3e}, {el_up:.3e} s^-1")
print(f"Recombination per trap: {recomb:.3e} s^-1")
print(f"Quasi-Fermi splitting: {KT*np.log(N_EL*P_HO/ni2):.3f} eV")
print(f"Electron quasi-Fermi level: {mu_n:.3f} eV")
print(f"False equilibrium f0/f+: {false_ratio:.2e} (no unit)")
print(f"Early time: {T_EARLY*1e9:.1f} ns")
print(f"Early f0/f+, base, tenfold: {early[0]:.3f}, {early[1]:.3f}")
print(f"Feedback trap density: {TRAP_VOLUME:.1e} cm^-3")
print(f"Feedback f0/f+, base, tenfold: {feedback[0]:.2f}, {feedback[1]:.2f}")
print(f"Exchange constant: {EXCHANGE:.1e} s^-1")
print("Exchange f0/f+, base, tenfold:",
      *(f"{v:.2f}" for v in exchange_ratio))
print(f"Two-configuration f0/f+: {two_conf[0]:.3f}, {two_conf[1]:.3f}")
print(f"Direct D+ to D- for +1%: {need_up:.2e} s^-1")
print(f"Direct D- to D+ for -1%: {need_down:.2e} s^-1")
print(f"At 358 K: ratios {hot[0]:.3f}, {hot[1]:.4f}")
print(f"Levels +0.05 eV: ratios {raised[0]:.3f}, {raised[1]:.4f}")
print(f"Levels -0.05 eV: ratios {lowered[0]:.3f}, {lowered[1]:.4f}")
print(f"Field, light mass: {FIELD:.2f} MV/cm, {LIGHT:.2f} m_e")
print(f"Coulomb barrier lowering: {lowering:.4f} eV")
print(f"Tunnel factor for em_n-: {boost['em_n-']:.3f} (no unit)")
print(f"In field (emission only): ratios {in_field[0]:.3f}, {in_field[1]:.4f}")
print(f"Degeneracy n/Nc: {N_EL/NC:.2e} (no unit)")
print(f"Trap density: {TRAP_AREA:.1e} cm^-2")
print(f"Mobility, path: {MOBILITY:.0f} cm2/Vs, {LENGTH:.0f} nm")
print(f"Surface recombination speed: {surface_speed:.1f} cm/s")
print(f"Relative hole depletion, supply normal to interface: {depletion:.4f} (no unit)")
print(f"Oxide, barrier, mass: {OXIDE:.1f} nm, {BARRIER:.1f} eV, {MASS_OX} m_e")
print(f"Attempt rate, oxide leak: {ATTEMPT:.0e}, {leak:.1e} s^-1")
print(f"Pair reach, close fraction: {reach:.2f} nm, {close:.4f}")
print("all good")
```

It prints:

```
Gap, E1, E2: 1.12, 0.30, 0.85 eV
Temperature, kT: 300 K, 0.02585 eV
DOS masses c, v: 1.08, 0.81 m_e
Nc, Nv: 2.816e+19, 1.829e+19 cm^-3
n, p: 2.0e+15, 1.0e+15 cm^-3
Thermal speed: 1.0e+07 cm/s
Cross section n+: 1.0e-14 cm^2
Cross section n0: 1.0e-15 cm^2
Cross section p0: 1.0e-15 cm^2
Cross section p-: 1.0e-14 cm^2
Rate cap_n+: 2.000e+08 s^-1
Rate cap_n0: 2.000e+07 s^-1
Rate cap_p0: 1.000e+07 s^-1
Rate cap_p-: 1.000e+08 s^-1
Rate em_n0: 2.362e-02 s^-1
Rate em_p+: 3.338e+06 s^-1
Rate em_n-: 1.640e+07 s^-1
Rate em_p0: 4.807e-03 s^-1
a1, b1: 2.0334e+08, 1.0000e+07 s^-1
a2, b2: 2.0000e+07, 1.1640e+08 s^-1
Ratios f0/f+, f-/f0: 20.334, 0.1718 (no unit)
f+, f0, f-: 0.0403 0.8190 0.1407 (no unit)
Tenfold n0: a2, b2: 2.0000e+08, 2.6404e+08 s^-1
Tenfold n0: ratios 20.334, 0.7575 (no unit)
Tenfold n0: f+, f0, f-: 0.0272 0.5535 0.4193
Recombination low, up: 8.056e+06, 1.407e+07 s^-1
Recombination per trap: 2.213e+07 s^-1
Quasi-Fermi splitting: 0.619 eV
Electron quasi-Fermi level: 0.873 eV
False equilibrium f0/f+: 8.47e+09 (no unit)
Early time: 5.0 ns
Early f0/f+, base, tenfold: 1.593, 1.194
Feedback trap density: 5.0e+15 cm^-3
Feedback f0/f+, base, tenfold: 16.88, 10.52
Exchange constant: 1.0e+09 s^-1
Exchange f0/f+, base, tenfold: 32.29 62.21
Two-configuration f0/f+: 4.669, 19.924
Direct D+ to D- for +1%: 2.03e+06 s^-1
Direct D- to D+ for -1%: 5.91e+05 s^-1
At 358 K: ratios 22.852, 0.0925
Levels +0.05 eV: ratios 20.048, 0.0937
Levels -0.05 eV: ratios 22.309, 0.1954
Field, light mass: 0.01 MV/cm, 0.19 m_e
Coulomb barrier lowering: 0.0222 eV
Tunnel factor for em_n-: 1.192 (no unit)
In field (emission only): ratios 20.398, 0.1673
Degeneracy n/Nc: 7.10e-05 (no unit)
Trap density: 5.0e+10 cm^-2
Mobility, path: 400 cm2/Vs, 1000 nm
Surface recombination speed: 1106.4 cm/s
Relative hole depletion, supply normal to interface: 0.0107 (no unit)
Oxide, barrier, mass: 4.0 nm, 3.1 eV, 0.5 m_e
Attempt rate, oxide leak: 1e+13, 7.8e-11 s^-1
Pair reach, close fraction: 5.95 nm, 0.0541
all good
```
